# How Annealing Temperature Shifts the Competition between Two Crystallizing Phases: test program

```python
# RESULT UNDER TEST
# Two phases form in parallel from an amorphous film with rates
#     k_i = nu_i * exp(-E_i / (kB*T)),   i = low or high barrier.
# With gap = E_high - E_low and a temperature-independent nu_low/nu_high, the
# relative rate R = k_low/k_high falls between T1 and T2 by the factor
#     Q = R(T1)/R(T2) = exp[gap/kB * (1/T1 - 1/T2)],
# which is about 2.1 for gap = 0.2 eV, T1 = 700 K, T2 = 900 K.
# Energies are in eV, temperatures in K, times in s.
# Model parameters are round, illustrative values, not fitted to a real film.
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

kB = Boltzmann / elementary_charge
T1, T2 = 700.0, 900.0
E = np.array([2.0, 2.2])          # barriers: low, high
nu = np.array([1e12, 1e13])       # prefactors: low, high
gap = E[1] - E[0]
hold = {T1: 1200.0, T2: 1.0}      # hold times


def rates(T):
    return nu * np.exp(-E / (kB * T))


def reduction(energy_gap):
    return np.exp(energy_gap / kB * (1 / T1 - 1 / T2))


Q = reduction(gap)
assert round(Q, 1) == 2.1


# Random walk in a well with two exits whose barriers differ by the same gap.
# Only local hops obeying detailed balance enter; no escape-rate law is used.
def exit_ratio(T, low=0.8, intervals=200):
    x = np.linspace(-2, 2, intervals + 1)
    V = np.where(x < 0, low, low + gap) * np.sin(np.pi * x / 2) ** 2
    right = np.exp(-(V[2:] - V[1:-1]) / (2 * kB * T))
    left = np.exp(-(V[:-2] - V[1:-1]) / (2 * kB * T))
    bands = np.zeros((3, intervals - 1))
    bands[0, 1:] = right[:-1]
    bands[1] = -(right + left)
    bands[2, :-1] = left[1:]
    source = np.zeros(intervals - 1)
    source[0] = -left[0]
    p_low = solve_banded((1, 1), bands, source)[intervals // 2 - 1]
    return p_low / (1 - p_low)


Q_walk = exit_ratio(T1) / exit_ratio(T2)
# 0.5 %: finite barrier height and grid step shift the ratio by about 0.15 %
assert abs(Q_walk / Q - 1) < 5e-3

# Temperature sensitivity of ln R, against finite differences of the walk
sens = {T: gap / (kB * T**2) for T in (T1, T2)}
for T in (T1, T2):
    slope = -np.log(exit_ratio(T + 5) / exit_ratio(T - 5)) / 10
    assert abs(slope / sens[T] - 1) < 1e-2


# Isothermal competition for the same amorphous material
def isothermal(T):
    k = rates(T)
    sol = solve_ivp(lambda t, y: [-k.sum() * y[0], k[0] * y[0], k[1] * y[0]],
                    (0, hold[T]), [1.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    return sol.y[:, -1]


R = {T: nu[0] / nu[1] * np.exp(gap / (kB * T)) for T in (T1, T2)}
frac = {T: R[T] / (1 + R[T]) for T in (T1, T2)}
end = {T: isothermal(T) for T in (T1, T2)}
for T in (T1, T2):
    left_over, x_low, x_high = end[T]
    assert abs(x_low / x_high / R[T] - 1) < 1e-6
    assert abs(x_low / (x_low + x_high) - frac[T]) < 1e-6
    assert left_over < 0.01
Q_amount = (end[T1][1] / end[T1][2]) / (end[T2][1] / end[T2][2])
assert abs(Q_amount / Q - 1) < 1e-6
frac_drop = frac[T1] / frac[T2]
assert 1 < frac_drop < Q
speedup = rates(T2) / rates(T1)
assert np.all(speedup > 1)


# Heating at constant rate from 300 K, then complete conversion at the hold
def heat(T_end, ramp):
    def rhs(T, y):
        k = rates(T) / ramp
        return [-k.sum() * y[0], k[0] * y[0], k[1] * y[0]]
    sol = solve_ivp(rhs, (300.0, T_end), [1.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-13, max_step=5.0)
    return sol.y[:, -1]


def survival(T, ramp):
    y = E / (kB * T)
    integral = np.sum(nu * (T * np.exp(-y) - E / kB * exp1(y)))
    return np.exp(-integral / ramp)


def final_ratio(T_end, ramp):
    a, x_low, x_high = heat(T_end, ramp)
    return (x_low + a * frac[T_end]) / (x_high + a * (1 - frac[T_end]))


rapid, flash = 50.0, 1e4
for T_end, ramp in ((T1, rapid), (T2, rapid), (T2, flash)):
    assert abs(heat(T_end, ramp)[0] - survival(T_end, ramp)) < 1e-6
T_half = brentq(lambda T: survival(T, rapid) - 0.5, 600, 900)
assert abs(heat(T_half, rapid)[0] - 0.5) < 1e-6
ratio_700 = final_ratio(T1, rapid)
ratio_rapid = final_ratio(T2, rapid)
ratio_flash = final_ratio(T2, flash)
Q_rapid, Q_flash = ratio_700 / ratio_rapid, ratio_700 / ratio_flash
assert 1 < Q_rapid < Q_flash < Q

# Reverse attachment: net rate = forward rate * (1 - exp(-drive/(kB*T)))
drive = np.array([0.2, 0.3])
net = {T: 1 - np.exp(-drive / (kB * T)) for T in (T1, T2)}
Q_reverse = Q * (net[T1][0] / net[T1][1]) / (net[T2][0] / net[T2][1])

# Prefactor ratio nu_low/nu_high growing in proportion to T
Q_prefactor = Q * T1 / T2

# Tunnelling through a parabolic barrier, in the low-barrier channel only
mode = 0.040
tunnel = {}
for T in (T1, T2):
    u = mode / (kB * T)
    tunnel[T] = (u / 2) / np.sin(u / 2)
    thermal = quad(lambda z: np.exp(-z) / (1 + np.exp(-2 * np.pi * z / u)),
                   -10, 50, points=[0], limit=200)[0]
    assert abs(thermal - tunnel[T]) < 1e-6
Q_tunnel = Q * tunnel[T1] / tunnel[T2]

# Barrier that keeps later low-to-high transformation below 5 % in the hold
nu_later, loss = 1e13, 0.05
E_safe = {}
for T in (T1, T2):
    E_safe[T] = kB * T * np.log(nu_later * hold[T] / -np.log(1 - loss))
    root = brentq(lambda e: -np.expm1(-nu_later * hold[T]
                                      * np.exp(-e / (kB * T))) - loss, 1, 4)
    assert abs(root - E_safe[T]) < 1e-8

print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Barriers low, high: {E[0]:.1f}, {E[1]:.1f} eV; gap {gap:.1f} eV")
print(f"Prefactors low, high: {nu[0]:.0e}, {nu[1]:.0e} 1/s")
print(f"Inverse-temperature step: {1/T1 - 1/T2:.4e} 1/K")
print(f"ln Q: {np.log(Q):.4f}")
print(f"Reduction Q of relative rate: {Q:.3f}")
print(f"Q from two-exit random walk: {Q_walk:.3f}")
print(f"Q from integrated amounts: {Q_amount:.3f}")
for T in (T1, T2):
    k = rates(T)
    print(f"--- {T:.0f} K ({T - zero_Celsius:.0f} deg C), hold {hold[T]:.0f} s")
    print(f"kB*T: {kB*T:.5f} eV")
    print(f"k_low, k_high: {k[0]:.3e}, {k[1]:.3e} 1/s")
    print(f"Amorphous lifetime: {1/k.sum():.3g} s")
    print(f"R = k_low/k_high: {R[T]:.3f}")
    print(f"Low-barrier phase fraction: {100*frac[T]:.1f} %")
    print(f"Amorphous left after hold: {100*end[T][0]:.2g} %")
    print(f"Change of R for 10 K error: {1000*sens[T]:.1f} % (linear)")
    print(f"Tunnelling factor: {tunnel[T]:.4f}")
    print(f"Later-transformation barrier needed for hold alone: {E_safe[T]:.2f} eV")
print("--- comparison and neglected effects")
print(f"Speed-up of k_low, k_high: {speedup[0]:.0f}, {speedup[1]:.0f} times")
print(f"Reduction of phase fraction: {frac_drop:.3f}")
print(f"Heating rates rapid, flash: {rapid:.0f}, {flash:.0f} K/s")
print(f"Converted on reaching 700 K, rapid: {100*(1-survival(T1,rapid)):.2f} %")
print(f"Converted on reaching 900 K, rapid: {100*(1-survival(T2,rapid)):.2f} %")
print(f"Converted on reaching 900 K, flash: {100*(1-survival(T2,flash)):.2f} %")
print(f"Half-conversion temperature, rapid: {T_half:.0f} K")
print(f"Amount ratio, 700 K rapid: {ratio_700:.3f}")
print(f"Amount ratio, 900 K rapid: {ratio_rapid:.3f}")
print(f"Amount ratio, 900 K flash: {ratio_flash:.3f}")
print(f"Reduction with rapid heating to 900 K: {Q_rapid:.3f}")
print(f"Reduction with flash heating to 900 K: {Q_flash:.3f}")
print(f"Q for gap 0.18, 0.22 eV: {reduction(0.18):.3f}, {reduction(0.22):.3f}")
print(f"Q if prefactor ratio grows as T: {Q_prefactor:.3f}")
print(f"Driving energies low, high: {drive[0]:.1f}, {drive[1]:.1f} eV")
print(f"Q with reverse attachment: {Q_reverse:.3f}")
print(f"Barrier mode: {1000*mode:.0f} meV; Q with tunnelling: {Q_tunnel:.3f}")
print(f"Later transformation: prefactor {nu_later:.0e} 1/s, loss {100*loss:.0f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Boltzmann constant: 8.617333e-05 eV/K
Barriers low, high: 2.0, 2.2 eV; gap 0.2 eV
Prefactors low, high: 1e+12, 1e+13 1/s
Inverse-temperature step: 3.1746e-04 1/K
ln Q: 0.7368
Reduction Q of relative rate: 2.089
Q from two-exit random walk: 2.092
Q from integrated amounts: 2.089
--- 700 K (427 deg C), hold 1200 s
kB*T: 0.06032 eV
k_low, k_high: 3.987e-03, 1.448e-03 1/s
Amorphous lifetime: 184 s
R = k_low/k_high: 2.754
Low-barrier phase fraction: 73.4 %
Amorphous left after hold: 0.15 %
Change of R for 10 K error: 4.7 % (linear)
Tunnelling factor: 1.0186
Later-transformation barrier needed for hold alone: 2.41 eV
--- 900 K (627 deg C), hold 1 s
kB*T: 0.07756 eV
k_low, k_high: 6.317e+00, 4.792e+00 1/s
Amorphous lifetime: 0.09 s
R = k_low/k_high: 1.318
Low-barrier phase fraction: 56.9 %
Amorphous left after hold: 0.0015 %
Change of R for 10 K error: 2.9 % (linear)
Tunnelling factor: 1.0112
Later-transformation barrier needed for hold alone: 2.55 eV
--- comparison and neglected effects
Speed-up of k_low, k_high: 1584, 3310 times
Reduction of phase fraction: 1.290
Heating rates rapid, flash: 50, 10000 K/s
Converted on reaching 700 K, rapid: 0.21 %
Converted on reaching 900 K, rapid: 99.90 %
Converted on reaching 900 K, flash: 3.41 %
Half-conversion temperature, rapid: 833 K
Amount ratio, 700 K rapid: 2.754
Amount ratio, 900 K rapid: 1.651
Amount ratio, 900 K flash: 1.322
Reduction with rapid heating to 900 K: 1.668
Reduction with flash heating to 900 K: 2.083
Q for gap 0.18, 0.22 eV: 1.941, 2.249
Q if prefactor ratio grows as T: 1.625
Driving energies low, high: 0.2, 0.3 eV
Q with reverse attachment: 2.148
Barrier mode: 40 meV; Q with tunnelling: 2.104
Later transformation: prefactor 1e+13 1/s, loss 5 %
ALL CHECKS PASSED
```
